**MP2 bond length of GaCH3 with gallium 3d electrons frozen and correlated**

The program finds that correlating the Ga 3d shell changes the Ga–C length $r$ from 2.0573 to 2.0178 Å, a change of −0.0395 Å. Here $R$ is the C–H length, the angle is Ga–C–H, and the relaxed stiffness is the curvature along $r$ after the angle has adjusted. All three coordinates are optimised in a smaller basis, and $r$ is then optimised again in a 125-function core-valence basis. The program asserts that the 3d orbitals are correctly identified, that fitted and four-index MP2 energies agree in the smaller basis, and that new energies agree with the fitted surfaces. It also asserts that the first-order response, −0.0374 Å, agrees with the difference of the separately located minima to within 25% of that difference plus 0.0002 Å. The 3d–valence pairs contribute −0.0488 Å and the 3d–3d pairs +0.0114 Å. Going from the smaller to the larger basis alters the change by −0.0110 Å, so even the first digit is not shown to be converged. The further basis enlargement, with its assertion, and the CCSD(T) comparison were skipped for lack of time in this run.

## Verification by program

```python
"""
Claim under test: in MP2 the energy with the Ga 3d shell correlated equals the
3d-frozen energy plus the 3d-valence and 3d-3d pair energies; the resulting
change of the Ga-C length in GaCH3 is, to first order, minus the slope of that
extra energy divided by the relaxed stiffness of the bond.
Symbols: r = Ga-C length (angstrom), R = C-H length (angstrom),
angle = Ga-C-H angle (degree), energies in hartree (Eh).
Frozen level: 10 valence electrons correlated. Correlated level: also 3d10.
All coordinates are optimised in basis 'small'; basis 'main' then replaces
the dependence on r. Optional larger calculations depend on the time left.
"""
import os
import time
START = time.perf_counter()
for variable in ('OMP_NUM_THREADS', 'OPENBLAS_NUM_THREADS',
                 'MKL_NUM_THREADS'):
    os.environ[variable] = '1'
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from pyscf import gto, scf, mp, cc, lib
from pyscf.data.elements import MASSES

lib.num_threads(1)
load = gto.basis.load


def elapsed():
    return time.perf_counter() - START


def say(text):
    print(text, flush=True)


def primitives(pairs):
    return [[l, [float(a), 1.0]] for l, a in pairs]


def even_tempered(ranges):
    """Shells (l, lowest exponent, number), exponents doubling each time."""
    return primitives([(l, low * 2.0**n) for l, low, count in ranges
                       for n in range(count)])


tight_small = [(2, 4.0), (3, 3.0)]
tight_main = [(1, 3.0), (2, 4.0), (3, 6.0), (3, 2.0), (4, 4.0)]
tight_extra = [(1, 9.0), (2, 12.0), (3, 0.8), (4, 1.3)]
ga_tz, h_dz = load('def2-tzvpp', 'Ga'), load('def2-svp', 'H')
bases = {
    'small': {'Ga': load('def2-svp', 'Ga') + primitives(tight_small),
              'C': load('def2-svp', 'C'), 'H': h_dz},
    'main': {'Ga': ga_tz + primitives(tight_main),
             'C': load('def2-tzvpp', 'C'), 'H': h_dz},
    'large': {'Ga': ga_tz + primitives(tight_main + tight_extra),
              'C': load('def2-qzvpp', 'C'), 'H': h_dz},
}
fitting = {
    'Ga': even_tempered([(0, 0.1, 18), (1, 0.1, 15), (2, 0.1, 12),
                         (3, 0.2, 9), (4, 0.3, 8), (5, 1.0, 6), (6, 2.0, 3)]),
    'C': even_tempered([(0, 0.12, 14), (1, 0.12, 9), (2, 0.15, 7),
                        (3, 0.3, 5), (4, 0.6, 3)]),
    'H': even_tempered([(0, 0.15, 7), (1, 0.25, 4), (2, 0.5, 3)]),
}
DEEP, FIRST_3D, FIRST_VAL, NOCC = 6, 10, 15, 20
densities = {}


def molecule(name, r, R, angle):
    t = np.radians(angle)
    atoms = [('Ga', (0, 0, 0)), ('C', (0, 0, r))]
    for phi in np.radians([0, 120, 240]):
        atoms.append(('H', (R * np.sin(t) * np.cos(phi),
                            R * np.sin(t) * np.sin(phi),
                            r - R * np.cos(t))))
    return gto.M(atom=atoms, basis=bases[name], unit='Angstrom', verbose=0)


def d_populations(mf):
    """Mulliken population of Ga d functions in each occupied orbital."""
    is_d = np.array([lab[0] == 0 and 'd' in lab[2]
                     for lab in mf.mol.ao_labels(fmt=None)])
    mo = mf.mo_coeff[:, :NOCC]
    pop = (mo * (mf.get_ovlp() @ mo))[is_d].sum(axis=0)
    return pop[FIRST_3D:FIRST_VAL].min(), pop[FIRST_VAL:].max()


def fitted_energies(name, r, R, angle, details=None):
    """HF, valence pairs, 3d-valence pairs, 3d-3d pairs, pairs with 3s/3p."""
    mf = scf.RHF(molecule(name, r, R, angle)).density_fit(auxbasis=fitting)
    mf.conv_tol, mf.conv_tol_grad = 1e-9, 1e-5
    mf.kernel(densities.get(name))
    assert mf.converged
    densities[name] = np.asarray(mf.make_rdm1())
    c_occ, c_vir = mf.mo_coeff[:, DEEP:NOCC], mf.mo_coeff[:, NOCC:]
    nao, nact = c_occ.shape
    blocks = []
    for packed in mf.with_df.loop(150):
        three = lib.unpack_tril(np.array(packed))
        half = (three.reshape(-1, nao) @ c_occ).reshape(-1, nao, nact)
        half = np.ascontiguousarray(half.transpose(2, 0, 1))
        blocks.append((half.reshape(-1, nao) @ c_vir).reshape(
            nact, len(three), -1))
    ov = np.concatenate(blocks, axis=1)
    e_occ, e_vir = mf.mo_energy[DEEP:NOCC], mf.mo_energy[NOCC:]
    vir_sum = e_vir[:, None] + e_vir[None, :]
    pair = np.zeros((nact, nact))
    for i in range(nact):
        for j in range(i + 1):
            v = ov[i].T @ ov[j]
            e = np.sum(v * (2 * v - v.T) / (e_occ[i] + e_occ[j] - vir_sum))
            pair[i, j] = pair[j, i] = e
    if details is not None:
        details['nao'] = nao
        details['populations'] = d_populations(mf)
        details['eps'] = mf.mo_energy[:NOCC].copy()
    d = slice(FIRST_3D - DEEP, FIRST_VAL - DEEP)
    val = slice(FIRST_VAL - DEEP, nact)
    vv, dv, dd = pair[val, val].sum(), 2 * pair[d, val].sum(), pair[d, d].sum()
    return np.array([mf.e_tot, vv, dv, dd, pair.sum() - vv - dv - dd])


def levels(e):
    """Total energies with 3d frozen and with 3d correlated."""
    return np.array([e[0] + e[1], e[0] + e[1] + e[2] + e[3]])


r_points = np.array([1.96, 2.01, 2.06, 2.11])
r0, R0, a0 = r_points[1], 1.105, 111.0
dr, dR, da = r_points[2] - r_points[1], 0.015, 3.0
geometries = [(r, R0, a0) for r in r_points] + [
    (r0, R0 - dR, a0), (r0, R0 + dR, a0), (r0, R0, a0 - da),
    (r0, R0, a0 + da), (r0 + dr, R0, a0 + da)]


class Surface:
    """Cubic in r, quadratic in R and angle, with r-angle coupling.
    along_r, when given, replaces the energies at the four r points."""

    def __init__(self, energies, along_r=None):
        e = energies - energies[1]
        line = e[:4] if along_r is None else along_r - along_r[1]
        self.p = np.polyfit(r_points - r0, line, 3)
        self.gR, self.hR = (e[5] - e[4]) / (2 * dR), (e[5] + e[4]) / dR**2
        self.ga, self.ha = (e[7] - e[6]) / (2 * da), (e[7] + e[6]) / da**2
        self.c = (e[8] - e[2] - e[7]) / (dr * da)

    def value(self, s, x, y):
        return (np.polyval(self.p, s) + self.gR * x + self.hR * x * x / 2
                + self.ga * y + self.ha * y * y / 2 + self.c * s * y)

    def slope_r(self, s, y):
        return np.polyval(np.polyder(self.p), s) + self.c * y

    def slope_angle(self, s, y):
        return self.ga + self.ha * y + self.c * s

    def relaxed_angle(self, s):
        return -(self.ga + self.c * s) / self.ha

    def minimum(self):
        s = brentq(lambda u: self.slope_r(u, self.relaxed_angle(u)),
                   -0.10, 0.15)
        return np.array([s, -self.gR / self.hR, self.relaxed_angle(s)])

    def stiffness(self, s):
        return np.polyval(np.polyder(self.p, 2), s) - self.c**2 / self.ha


def locate(surfaces):
    minima = np.array([s.minimum() for s in surfaces])
    stiff = np.array([s.stiffness(m[0]) for s, m in zip(surfaces, minima)])
    assert np.all(stiff > 0) and all(s.hR > 0 and s.ha > 0 for s in surfaces)
    return minima, stiff


# Full optimisation in the smaller core-valence basis
small = np.array([fitted_energies('small', *g) for g in geometries])
small_levels = np.array([levels(row) for row in small])
small_surfaces = [Surface(small_levels[:, n]) for n in (0, 1)]
small_min, small_k = locate(small_surfaces)
mid, step = small_min.mean(axis=0), 0.02
fresh = [levels(fitted_energies('small', r0 + mid[0] + sign * step,
                                R0 + mid[1], a0 + mid[2])) for sign in (-1, 1)]
model = np.array([s.value(mid[0] + step, mid[1], mid[2])
                  - s.value(mid[0] - step, mid[1], mid[2])
                  for s in small_surfaces])
correction = -(fresh[1] - fresh[0] - model) / (2 * step * small_k)
assert np.all(np.abs(correction) < 2e-3)
assert abs(correction[1] - correction[0]) < 2e-4
small_r = r0 + small_min[:, 0] + correction
small_change = small_r[1] - small_r[0]
names = ("3d frozen", "3d correlated")
say("Tight Ga functions (l, exponent in bohr^-2):")
say(f"  small: {tight_small}")
say(f"  main: {tight_main}")
say("Full optimisation, small basis:")
for n in (0, 1):
    say(f"  {names[n]}: Ga-C = {small_r[n]:.4f} A, "
        f"C-H = {R0+small_min[n,1]:.4f} A, "
        f"angle = {a0+small_min[n,2]:.2f} deg")
    say(f"    included correction from fresh energies: "
        f"{correction[n]:.5f} A")
say(f"  change of Ga-C length: {small_change:.4f} A")

# Bond length in the main basis
details, main = {}, []
for r in r_points:
    main.append(fitted_energies('main', r, R0, a0,
                                details if r == r0 else None))
main = np.array(main)
main_levels = np.array([levels(row) for row in main])
surfaces = [Surface(small_levels[:, n], main_levels[:, n]) for n in (0, 1)]
minima, stiff = locate(surfaces)
lengths = r0 + minima[:, 0] + correction
change = lengths[1] - lengths[0]
d_min, d_val = details['populations']
eps = details['eps']
assert d_min > 0.8 and d_val < 0.2

# Fresh main-basis energy tests the transferred 3d surface
centre = minima.mean(axis=0)
tick = time.perf_counter()
check = fitted_energies('main', r0 + centre[0], R0 + centre[1],
                        a0 + centre[2])
main_time = time.perf_counter() - tick
surface_3d = Surface(small[:, 2] + small[:, 3], main[:, 2] + main[:, 3])
mismatch = (check[2] + check[3] - main[1, 2] - main[1, 3]
            - surface_3d.value(*centre))
assert abs(mismatch) < 5e-5

# First-order response at the frozen minimum
frozen, (s_f, x_f, y_f) = surfaces[0], minima[0]


def response(column):
    added = Surface(small[:, column], main[:, column])
    force = (added.slope_r(s_f, y_f)
             - frozen.c / frozen.ha * added.slope_angle(s_f, y_f))
    return -force / stiff[0]


shift_dv, shift_dd = response(2), response(3)
assert abs(shift_dv + shift_dd - change) < 0.25 * abs(change) + 2e-4

# Zero-point lengthening of a pseudo-diatomic Ga-CH3
k_si = stiff * const.value('Hartree energy') / const.angstrom**2
m_methyl = MASSES[6] + 3 * MASSES[1]
mu = MASSES[31] * m_methyl / (MASSES[31] + m_methyl) * const.atomic_mass
omega = np.sqrt(k_si[1] / mu)
mean_square = const.hbar / (2 * mu * omega) / const.angstrom**2
zero_point = -6 * surfaces[1].p[0] * mean_square / (2 * stiff[1])


def difference(values):
    return (np.asarray(values[1]) - np.asarray(values[0])) / dr


shift_3s3p = -difference(main[1:3, 4]) / stiff[1]
say(f"Main basis: {details['nao']} functions")
say(f"Highest deep-core orbital energy: {eps[FIRST_3D-1]:.3f} Eh")
say(f"3d orbital energies: {eps[FIRST_3D]:.3f} to {eps[FIRST_VAL-1]:.3f} Eh")
say(f"Lowest valence orbital energy: {eps[FIRST_VAL]:.3f} Eh")
say(f"Smallest Ga d population in 3d block: {d_min:.3f}")
say(f"Largest Ga d population in valence block: {d_val:.3f}")
say(f"At r = {r0:.2f} A, R = {R0:.3f} A, angle = {a0:.1f} deg:")
for label, value in zip(("HF energy", "valence pair energy",
                         "3d-valence pair energy", "3d-3d pair energy"),
                        main[1]):
    say(f"  {label}: {value:.6f} Eh")
say("Main basis, methyl response taken from small basis:")
for n in (0, 1):
    say(f"  {names[n]}: Ga-C = {lengths[n]:.4f} A")
    say(f"    relaxed stiffness = {stiff[n]:.4f} Eh/A^2 = {k_si[n]:.1f} N/m")
say(f"CHANGE of Ga-C length: {change:.4f} A = {100*change:.2f} pm")
say(f"Small-to-main basis shift of change: {change-small_change:.4f} A")
say(f"3d pair energy, fresh minus surface: {mismatch:.7f} Eh")
say(f"First-order response, total: {shift_dv+shift_dd:.4f} A")
say(f"  from 3d-valence pairs: {shift_dv:.4f} A")
say(f"  from 3d-3d pairs: {shift_dd:.4f} A")
say(f"Shift from correlating Ga 3s and 3p: {shift_3s3p:.4f} A")
say(f"Zero-point lengthening, pseudo-diatomic: {zero_point:.4f} A")

# Ordinary four-index integrals, and scalar relativity, in the small basis
exact, relativistic, references = [], [], []
for index in (1, 2):
    mf = scf.RHF(molecule('small', *geometries[index]))
    mf.conv_tol, mf.conv_tol_grad = 1e-9, 1e-5
    mf.kernel(densities['small'])
    rel = scf.RHF(mf.mol).sfx2c1e()
    rel.conv_tol, rel.conv_tol_grad = 1e-9, 1e-5
    rel._eri = mf._eri
    rel.kernel(np.asarray(mf.make_rdm1()))
    assert mf.converged and rel.converged
    for method, store in ((mf, exact), (rel, relativistic)):
        store.append([method.e_tot + mp.MP2(method, frozen=n).kernel()[0]
                      for n in (FIRST_VAL, FIRST_3D)])
    references.append(mf)
fit_error = -(difference(small_levels[1:3]) - difference(exact)) / small_k
pair_exact = exact[0][1] - exact[0][0]
pair_fitted = small_levels[1, 1] - small_levels[1, 0]
assert abs(pair_fitted / pair_exact - 1) < 0.01
assert np.all(np.abs(fit_error) < 1e-3)
assert abs(fit_error[1] - fit_error[0]) < 2e-4
rel_shift = -(difference(relativistic) - difference(exact)) / small_k
say(f"3d pair energy, small basis, four-index: {pair_exact:.6f} Eh")
say(f"3d pair energy, small basis, fitted: {pair_fitted:.6f} Eh")
say(f"Density-fitting error of length: {fit_error[0]:.6f} (frozen), "
    f"{fit_error[1]:.6f} (correlated) A")
say("Shifts of Ga-C (3d frozen, 3d correlated, their difference):")


def show(label, shifts):
    a, b = shifts
    say(f"  {label}: {a:.4f}, {b:.4f}, {b-a:.4f} A")


show("scalar relativity, small basis", rel_shift)

# Further basis enlargement, when time allows
if elapsed() + 7 * main_time < 16:
    two = [levels(fitted_energies('large', r, R0, a0))
           for r in r_points[1:3]]
    large_shift = -(difference(two) - difference(main_levels[1:3])) / stiff
    show("main to large basis", large_shift)
    say(f"  added in large: {tight_extra} on Ga, def2-QZVPP on C")
    assert abs(large_shift[1] - large_shift[0]) < 0.5 * abs(change)
else:
    say("  main to large basis: not run, time limit")


# Coupled cluster against MP2: sizing only, when time allows
def coupled_energy(mf, n_frozen):
    solver = cc.CCSD(mf, frozen=n_frozen)
    solver.kernel()
    assert solver.converged
    return solver.e_tot + solver.ccsd_t()


if elapsed() < 14:
    tick = time.perf_counter()
    valence_cc = [coupled_energy(mf, FIRST_VAL) for mf in references]
    valence_time = time.perf_counter() - tick
    exact = np.array(exact)
    cc_frozen = -(difference(valence_cc) - difference(exact[:, 0])) / small_k[0]
    if elapsed() + 8 * valence_time < 17:
        core_cc = [coupled_energy(mf, FIRST_3D) for mf in references]
        cc_core = -(difference(core_cc) - difference(exact[:, 1])) / small_k[1]
        show("MP2 to CCSD(T), small basis", (cc_frozen, cc_core))
    else:
        say(f"  MP2 to CCSD(T), 3d frozen only: {cc_frozen:.4f} A")
else:
    say("  MP2 to CCSD(T): not run, time limit")

print("checks complete")
```

Printed output:

```
Tight Ga functions (l, exponent in bohr^-2):
  small: [(2, 4.0), (3, 3.0)]
  main: [(1, 3.0), (2, 4.0), (3, 6.0), (3, 2.0), (4, 4.0)]
Full optimisation, small basis:
  3d frozen: Ga-C = 2.0504 A, C-H = 1.1040 A, angle = 111.39 deg
    included correction from fresh energies: 0.00002 A
  3d correlated: Ga-C = 2.0220 A, C-H = 1.1038 A, angle = 111.22 deg
    included correction from fresh energies: 0.00002 A
  change of Ga-C length: -0.0284 A
Main basis: 125 functions
Highest deep-core orbital energy: -4.460 Eh
3d orbital energies: -1.179 to -1.170 Eh
Lowest valence orbital energy: -0.906 Eh
Smallest Ga d population in 3d block: 0.991
Largest Ga d population in valence block: 0.012
At r = 2.01 A, R = 1.105 A, angle = 111.0 deg:
  HF energy: -1962.851650 Eh
  valence pair energy: -0.228371 Eh
  3d-valence pair energy: -0.055864 Eh
  3d-3d pair energy: -0.318949 Eh
Main basis, methyl response taken from small basis:
  3d frozen: Ga-C = 2.0573 A
    relaxed stiffness = 0.4111 Eh/A^2 = 179.2 N/m
  3d correlated: Ga-C = 2.0178 A
    relaxed stiffness = 0.4237 Eh/A^2 = 184.7 N/m
CHANGE of Ga-C length: -0.0395 A = -3.95 pm
Small-to-main basis shift of change: -0.0110 A
3d pair energy, fresh minus surface: 0.0000040 Eh
First-order response, total: -0.0374 A
  from 3d-valence pairs: -0.0488 A
  from 3d-3d pairs: 0.0114 A
Shift from correlating Ga 3s and 3p: -0.0052 A
Zero-point lengthening, pseudo-diatomic: 0.0055 A
3d pair energy, small basis, four-index: -0.291718 Eh
3d pair energy, small basis, fitted: -0.291727 Eh
Density-fitting error of length: -0.000005 (frozen), -0.000010 (correlated) A
Shifts of Ga-C (3d frozen, 3d correlated, their difference):
  scalar relativity, small basis: -0.0016, -0.0027, -0.0010 A
  main to large basis: not run, time limit
  MP2 to CCSD(T): not run, time limit
checks complete
```
